\section*{Energy retained by argon backscattered from a single tungsten atom}

\section*{Problem}

In a sputtering source, argon ions are accelerated towards a metal target. Some of them are turned back by a target atom and leave as fast argon atoms, which can strike the growing film. The energy they keep in the reversal helps to set the energy with which they enter the gas.

Consider an argon atom of mass $M_1$ and velocity $v>0$ that meets a single target atom of mass $M_2$. The target atom is free and at rest, and the collision is elastic and non-relativistic. The atoms repel each other along the line joining them, and the repulsion vanishes at large separation. All velocities and angles refer to the laboratory. Use $M_1=39.948$~u for argon, $M_2=183.84$~u for tungsten and $9.0122$~u for beryllium.

\begin{enumerate}
\item[(a)] For a head-on collision, find both final velocities, the condition under which the argon is turned back, and the fraction $K$ of its energy that it retains.
\item[(b)] Evaluate the result for argon on tungsten. For an incident energy of 500~eV, find the energies and speeds of both atoms after the collision.
\item[(c)] Replace tungsten by beryllium. What does the value of $K$ now describe?
\item[(d)] Find $K(\theta)$ for an argon atom deflected through any angle $\theta$. What is the largest deflection that a beryllium atom can cause?
\item[(e)] Argon can also be reversed by several smaller deflections in one plane, each by a fresh tungsten atom at rest. Compare the retained energy with that of part (b) for two deflections that add up to $180^\circ$, and for three deflections of $60^\circ$.
\item[(f)] A tungsten atom in a solid is bound to its neighbours. Judge whether it may be treated as free, using a spring with a vibrational quantum of 25~meV as a model of the binding.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Head-on collision}

Let $v_1$ and $v_2$ be the final velocities of the argon and the target atom, positive along the incident direction. Long before and long after the collision the potential energy is zero, so conservation of momentum and energy involves the velocities alone:
\begin{align}
M_1v &= M_1v_1+M_2v_2, \\
\tfrac12M_1v^2 &= \tfrac12M_1v_1^2+\tfrac12M_2v_2^2 .
\end{align}
Collect the argon terms on the left, and multiply the energy equation by two:
\begin{align}
M_1(v-v_1) &= M_2v_2, \label{mom}\\
M_1(v-v_1)(v+v_1) &= M_2v_2^2. \label{en}
\end{align}
One solution is $v_1=v$, $v_2=0$, which describes atoms that have not collided. In a head-on collision the repulsion must be strong enough to stop the approach of the atoms; then $v_1\neq v$, and \eqref{mom} shows that $v_2\neq0$. Dividing \eqref{en} by \eqref{mom} is therefore allowed and gives
\begin{equation}
v+v_1=v_2. \label{rel}
\end{equation}
Written as $v_1-v_2=-v$, this says that the relative velocity is reversed. Insert \eqref{rel} into \eqref{mom}:
\begin{align}
M_1v-M_1v_1 &= M_2v+M_2v_1, \nonumber\\
(M_1-M_2)v &= (M_1+M_2)v_1, \nonumber\\
v_1 &= \frac{M_1-M_2}{M_1+M_2}\,v. \label{v1}
\end{align}
Equation \eqref{rel} then gives the recoil velocity,
\begin{equation}
v_2=\left(1+\frac{M_1-M_2}{M_1+M_2}\right)v=\frac{2M_1}{M_1+M_2}\,v. \label{v2}
\end{equation}

The argon is turned back if $v_1<0$, and by \eqref{v1} this requires $M_2>M_1$. The retained fraction is the ratio of its kinetic energies after and before:
\begin{equation}
K=\frac{\frac12M_1v_1^2}{\frac12M_1v^2}
=\left(\frac{M_2-M_1}{M_2+M_1}\right)^2. \label{K}
\end{equation}
The fraction given to the target atom is
\begin{equation}
T=\frac{\frac12M_2v_2^2}{\frac12M_1v^2}
=\frac{M_2}{M_1}\,\frac{4M_1^2}{(M_1+M_2)^2}
=\frac{4M_1M_2}{(M_1+M_2)^2}. \label{T}
\end{equation}
Since $(M_2-M_1)^2+4M_1M_2=(M_2+M_1)^2$, the two fractions add up to one.

Neither the incident energy nor the shape of the repulsion appears in \eqref{K}. They determine how closely the atoms approach and how long the collision lasts, but the final velocities follow from the conservation laws. In the limit $M_2\to\infty$ the target acts as a rigid wall and $K\to1$. For $M_2=M_1$ the argon stops and $K=0$. A heavy target therefore returns argon with more energy than a target only slightly heavier than argon.

\subsection*{(b) Argon on tungsten}

The velocity ratio is
\begin{equation}
\frac{v_1}{v}=\frac{39.948-183.84}{39.948+183.84}
=-\frac{143.892}{223.788}=-0.64298 .
\end{equation}
The minus sign confirms the reversal. Squaring gives
\begin{equation}
K=(0.64298)^2=0.4134 .
\end{equation}
Argon turned through $180^\circ$ by one tungsten atom thus retains about 41 percent of its incident energy. For 500~eV,
\begin{align}
E_{\mathrm{Ar}} &= 0.41343\times500~\mathrm{eV}=206.7~\mathrm{eV},\\
E_{\mathrm{W}} &= 0.58657\times500~\mathrm{eV}=293.3~\mathrm{eV}.
\end{align}
The incident speed is $v=\sqrt{2E/M_1}=49.15$~km/s. The argon returns at $0.64298\times49.15=31.60$~km/s, and by \eqref{rel} the tungsten atom recoils at $49.15-31.60=17.55$~km/s. The argon keeps 64 percent of its speed but only 41 percent of its energy, because the energy depends on the square of the speed.

Integration of Newton's equations for both atoms, with the Ziegler--Biersack--Littmark (ZBL) universal repulsive potential, gives the same fraction, $0.41343$, at 100, 500 and 2000~eV. An exponential repulsion at 500~eV gives it too. These tests do not use the conservation formulas to obtain the final velocities; the values are listed in the numerical output.

The sensitivity to the masses follows from $\mu=M_2/M_1$. Since $\ln K=2\ln(\mu-1)-2\ln(\mu+1)$ for $\mu>1$,
\begin{equation}
\frac{d\ln K}{d\ln\mu}
=2\mu\left(\frac1{\mu-1}-\frac1{\mu+1}\right)
=\frac{4\mu}{\mu^2-1}.
\end{equation}
With $\mu=183.84/39.948=4.602$ this is $0.91$. A change of one percent in the mass ratio changes $K$ by about 0.9 percent of its value. The abundant tungsten isotopes, with mass numbers from 182 to 186, differ from the average mass by little more than one percent, and almost all argon has mass number 40. The use of average atomic weights is therefore adequate for the statement ``about 41 percent''.

\subsection*{(c) Argon on beryllium}

Now the target atom is lighter than argon, and
\begin{equation}
\frac{v_1}{v}=\frac{39.948-9.0122}{39.948+9.0122}=+0.63186,
\qquad K=(0.63186)^2=0.3992 .
\end{equation}
The retained fraction is about 40 percent, nearly the same as for tungsten, but the argon continues forward. The square in \eqref{K} has removed the sign. A value of $K$ computed from it describes backscattering only when $M_2>M_1$.

The near agreement has a simple origin. Equation \eqref{K} is unchanged when $M_1$ and $M_2$ are exchanged, so it depends only on the ratio of the heavier to the lighter mass. That ratio is $183.84/39.948=4.60$ for tungsten and argon, and $39.948/9.0122=4.43$ for argon and beryllium.

\subsection*{(d) Arbitrary deflection}

Let $w\geq0$ be the final speed of the argon and $\theta$ the angle between its final and initial velocities. Momentum conservation gives $M_2\mathbf v_2=M_1(\mathbf v-\mathbf w)$. Squaring this removes the unknown recoil direction:
\begin{equation}
M_2^2v_2^2=M_1^2(v^2+w^2-2vw\cos\theta).
\end{equation}
Energy conservation, multiplied by $2M_2$, gives $M_2^2v_2^2=M_1M_2(v^2-w^2)$. Equate the two right-hand sides and divide by $M_1$:
\begin{equation}
M_2(v^2-w^2)=M_1(v^2+w^2-2vw\cos\theta).
\end{equation}
With $x=w/v$, division by $v^2$ and collection of powers of $x$ lead to
\begin{equation}
(M_1+M_2)x^2-2M_1x\cos\theta-(M_2-M_1)=0. \label{quad}
\end{equation}
Its roots are
\begin{equation}
x=\frac{M_1\cos\theta\pm\sqrt{M_1^2\cos^2\theta+M_2^2-M_1^2}}{M_1+M_2}
=\frac{M_1\cos\theta\pm\sqrt{M_2^2-M_1^2\sin^2\theta}}{M_1+M_2}.
\label{roots}
\end{equation}

For $M_2>M_1$ the product of the roots, $-(M_2-M_1)/(M_1+M_2)$, is negative. One root is therefore positive, the one with the plus sign, and
\begin{equation}
K(\theta)=\left(\frac{M_1\cos\theta+\sqrt{M_2^2-M_1^2\sin^2\theta}}{M_1+M_2}\right)^2 .
\label{Ktheta}
\end{equation}
At $\theta=180^\circ$ the cosine is $-1$ and the sine is zero, so \eqref{Ktheta} reduces to \eqref{K}. At $\theta=0$ it gives $K=1$, as it must for an undeflected atom.

For $M_2<M_1$ the product of the roots is positive, so they have the same sign. Their sum is $2M_1\cos\theta/(M_1+M_2)$, and positive speeds require $\cos\theta>0$. The square root must also be real, which requires $\sin\theta\leq M_2/M_1$. The largest deflection is therefore
\begin{equation}
\theta_{\max}=\arcsin\frac{M_2}{M_1}
=\arcsin\frac{9.0122}{39.948}=13.04^\circ
\end{equation}
for argon on beryllium. A scan of trajectories over the impact parameter, in finite steps, reaches $13.03^\circ$. One collision with a beryllium atom at rest cannot send argon back. The head-on collision of part (c) belongs to $\theta=0$: there \eqref{roots} gives $x=1$, no collision, and $x=(M_1-M_2)/(M_1+M_2)$, the head-on result.

\subsection*{(e) Reversal by several collisions}

Each collision multiplies the energy by its own $K$, because $K$ does not depend on the energy with which the argon arrives. For two deflections $\theta$ and $180^\circ-\theta$ in the same sense, write $S=\sqrt{M_2^2-M_1^2\sin^2\theta}$. The sine is the same for both angles and the cosine changes sign, so the product of the two speed ratios is
\begin{align}
x(\theta)\,x(180^\circ-\theta)
&=\frac{(S+M_1\cos\theta)(S-M_1\cos\theta)}{(M_1+M_2)^2} \nonumber\\
&=\frac{M_2^2-M_1^2\sin^2\theta-M_1^2\cos^2\theta}{(M_1+M_2)^2} \nonumber\\
&=\frac{M_2^2-M_1^2}{(M_1+M_2)^2}
=\frac{M_2-M_1}{M_2+M_1}.
\end{align}
Its square is $K(180^\circ)$. Two such deflections leave the argon with the same 41 percent as one direct reversal, however the angle is divided between them.

Three deflections give a different result. With $\cos60^\circ=\tfrac12$ and $\sin^260^\circ=\tfrac34$,
\begin{equation}
K(60^\circ)=\left(\frac{19.974+\sqrt{183.84^2-0.75\times39.948^2}}{223.788}\right)^2
=0.8029,
\end{equation}
and the total retained fraction is
\begin{equation}
[K(60^\circ)]^3=0.5177 .
\end{equation}
The argon now keeps about 52 percent. The value of 41 percent is therefore not an upper limit for reflected argon. It is not a lower limit either, since an atom already reversed by one collision can lose more energy in further collisions before it leaves the target. A real reflected flux has a distribution of energies, and \eqref{K} gives the energy after a single direct reversal, not the mean of that distribution.

At 500~eV a deflection of $60^\circ$ on tungsten requires an impact parameter of about 0.64~\AA\ in the ZBL potential. The potential thus affects how probable a given deflection is, although it does not enter the energy retained at that deflection.

\subsection*{(f) Is the tungsten atom free?}

A spring with vibrational quantum $\hbar\omega=25$~meV has the period $2\pi/\omega=165$~fs. As a measure of the collision time, take the interval $\tau$ during which the interatomic potential exceeds one percent of its peak value. For the head-on collision at 500~eV in the ZBL potential, $\tau=6.7$~fs, about 4 percent of the period.

The effect of the spring during this interval can be estimated. The tungsten atom moves no faster than about its final free speed $v_2$, so its displacement at time $t$ after the start of the interval is at most about $v_2t$. The spring decelerates it by $\omega^2$ times the displacement. The resulting loss of speed is at most about
\begin{equation}
\Delta v_2\approx\int_0^\tau\omega^2v_2t\,dt=\tfrac12(\omega\tau)^2v_2,
\end{equation}
and hence
\begin{equation}
\frac{\Delta v_2}{v_2}\approx\frac12\left(\frac{2\pi\times6.7}{165}\right)^2\approx0.03 .
\end{equation}
This estimate concerns the tungsten atom. The argon is not attached to the spring and feels it only through the altered separation of the atoms. The integrated trajectory with the spring gives $K=0.4139$, compared with $0.4134$ for the free atom, a relative change of about 0.1 percent. In this model the atom may be treated as free.

The opposite limit shows that the short collision time is what matters. If the quantum is raised artificially to 10~eV, the period falls by a factor of 400 to about 0.4~fs, much less than the collision time at 500~eV. The tungsten atom then follows the applied force without being left in appreciable motion, the anchor of the spring takes up the momentum, and the trajectory gives $K=1.0000$. The argon rebounds as from a rigid wall.

The spring represents the restoring force during the collision. It does not describe the later path of a 293~eV recoil, which a real lattice would not hold on a harmonic spring, nor does it include a simultaneous close collision of the argon with a second atom. At lower incident energy the argon moves more slowly and the collision lasts longer, so the free-atom approximation eventually fails.

Formula \eqref{K} also omits energy given to electrons, which would lower the energy of argon turned back by tungsten, and thermal motion of the target atom, which would spread it about the calculated value. If the argon arrives as an ion and is neutralised near the surface, the exchange of an electron has a negligible effect on its mass, but the associated energy is not included. Collisions with the gas after reflection are a separate part of the transport problem. The 41 percent refers to the energy just before and just after the single collision with tungsten.

\section*{Computed results}
\begin{verbatim}
Argon mass M1: 39.948 u
Tungsten mass M2: 183.84 u
Mass difference M2 - M1: 143.892 u
Mass sum M2 + M1: 223.788 u
Velocity ratio v1/v, formula: -0.64298 (dimensionless)
Velocity ratio v1/v, trajectory: -0.64298 (dimensionless)
Retained fraction K(180), formula: 0.41343 (dimensionless)
Retained fraction, trajectory: 0.41343 (dimensionless)
Retained percentage: 41.3 percent
Fraction given to W, formula: 0.58657 (dimensionless)
Fraction given to W, trajectory: 0.58657 (dimensionless)
Incident energy: 500 eV
Reflected argon energy: 206.7 eV
Tungsten recoil energy: 293.3 eV
Incident argon speed: 49.15 km/s
Reflected argon speed: 31.60 km/s
Tungsten recoil speed: 17.55 km/s
Trajectory K at 100 eV: 0.41343 (dimensionless)
Trajectory K at 2000 eV: 0.41343 (dimensionless)
Trajectory K, exponential potential: 0.41343 (dimensionless)
Closest approach at 500 eV, ZBL: 0.81 angstrom
K(60) for Ar on W, formula: 0.8029 (dimensionless)
K(60) for Ar on W, trajectory: 0.8029 (dimensionless)
Impact parameter for 60 degrees: 0.644 angstrom
Three 60-degree deflections, K(60)^3: 0.5177 (dimensionless)
Beryllium mass: 9.0122 u
Ar on Be velocity ratio, formula: 0.6319 (dimensionless)
Ar on Be velocity ratio, trajectory: 0.6319 (dimensionless)
Ar on Be squared ratio: 0.3992 (dimensionless)
Ar on Be largest angle, formula: 13.04 degrees
Ar on Be largest angle, trajectory scan: 13.03 degrees
Model vibrational quantum: 25 meV
Model vibration period: 165 fs
Collision time (potential > 1% of peak): 6.7 fs
K with W on model spring: 0.4139 (dimensionless)
Stiff-spring vibrational quantum: 10 eV
K with W on stiff spring: 1.0000 (dimensionless)
\end{verbatim}
